# Drain saturation and trap-controlled swing in a fully depleted thin-film transistor, part 1

(Sections cited here and not found follow in the second part.)

## First half: from trap filling to the current

**Q.** Below threshold I picture the current of a transistor as diffusion. The electron density at the drain is lower than at the source by $\exp(-V_D/V_T)$, with $V_T=kT/q$, so the current should level off once $V_D$ exceeds a few $V_T$. Traps spoil the control by the gate, but what have they to do with the drain?

**A.** Your factor is right if the electrostatic potential is the same at both ends of the channel. The density depends on the distance between the quasi-Fermi level and the conduction band. If the drain voltage lowers the quasi-Fermi level and the band moves partly along with it, the density falls by less. We have to find out whether the traps make the band move.

Take an n-channel transistor with one gate. The film occupies $0<x<t$, with the gate oxide at $x=0$ and a free back surface at $x=t$ where the normal field is taken to be zero. This neglects the fringe field by which source and drain reach the back surface through the medium behind the film. The channel runs from the source at $y=0$ to the drain at $y=L$, and its width is $W$. There is no body contact and no electrode behind the film. The channel is long, so that the field along $y$ can be left out when charge is balanced across the film.

Let $\psi$ be the electrostatic potential and $V$ the electron quasi-Fermi potential, with $V=0$ at the source and $V=V_D$ at the drain. I write $\eta=E_F-E_C$ for the quasi-Fermi level measured from the conduction-band edge. It is in eV, so its number can be added to potentials in volts. Raising $\psi$ lowers the band and raises $\eta$; raising $V$ lowers the quasi-Fermi level and reduces $\eta$. Hence

$$\eta=\eta_N+\psi-V ,$$

where the constant $\eta_N$ depends on the zero chosen for $\psi$, which I fix below.

**Q.** A trap is a localized state. Why should its filling know about a quasi-Fermi level that belongs to electrons moving in the band?

**A.** Because it exchanges electrons with that band. Consider a trap at energy $E$, measured from $E_C$ and therefore negative, with filling probability $f$. Let $N=N_C e^{\eta/V_T}$ be the band electron density, with $N_C$ the effective density of states. Capture proceeds at a rate $cN(1-f)$ and emission at a rate $e_n f$. In equilibrium the two must balance with the Fermi function, which fixes $e_n=cN_Ce^{E/V_T}$. Under bias, but in a steady state and with hole exchange negligible, they still balance:

$$\frac{f}{1-f}=\frac{N}{N_Ce^{E/V_T}}=e^{(\eta-E)/V_T},
\qquad
f=\frac{1}{1+e^{(E-\eta)/V_T}} .$$

This is a Fermi function with the local quasi-Fermi level. The words "steady state" are essential, and the second half examines what happens without them.

**Q.** A Fermi function is smeared over several $V_T$. I would expect the trapped charge to be a complicated function of $\eta$.

**A.** For a uniform density it is nearly linear. Let there be $g$ traps per volume and eV between $E_b$ and $E_t$. Since the derivative of $-V_T\ln[1+e^{(\eta-E)/V_T}]$ with respect to $E$ is $f$, the filled density is

$$n_t=g\int_{E_b}^{E_t}f\,dE
=gV_T\left[\ln\!\left(1+e^{(\eta-E_b)/V_T}\right)-\ln\!\left(1+e^{(\eta-E_t)/V_T}\right)\right].$$

When $\eta$ lies many $V_T$ inside the band, the first logarithm is $(\eta-E_b)/V_T$ plus an exponentially small term, and the second is itself exponentially small. Therefore

$$n_t\simeq g(\eta-E_b).$$

The smearing empties as many states below $\eta$ as it fills above. A direct quadrature of the Fermi function for a band from $-1.5$ to $0$ eV, at 250, 300 and 350 K and at $\eta=-0.6$, $-0.45$ and $-0.35$ eV, agreed with $n_t/g=\eta-E_b$ within $10^{-5}$ eV.

**Q.** Filled traps are not the same as charge. There are donors too, and a trap may be neutral when full.

**A.** Suppose the traps are neutral as a whole when filled up to a level $E_0$: those below are donor-like, those above acceptor-like. With a density $N_D$ of ionized donors and the mobile charge left out, the charge density is

$$\rho=q\left[N_D-g(\eta-E_0)\right]=-qg\left(\eta-E_0-\frac{N_D}{g}\right).$$

It vanishes at $\eta=E_0+N_D/g$. I choose the zero of $\psi$ so that this is the constant $\eta_N$ introduced above:

$$\eta_N=E_0+\frac{N_D}{g},\qquad u\equiv\psi-V=\eta-\eta_N,\qquad \rho=-qg\,u .$$

In the charge density the donors have moved the balance level and done nothing else. If $\eta_N$ falls outside the trap band it is only an extrapolated level, and at a given $\eta$ more donors mean a larger $|u|$ and so a stronger bending across the film. A depleted film has $u<0$ and carries positive charge.

Leaving out the mobile charge here is what I mean by full depletion: nowhere in the film is there a layer with enough mobile electrons to screen the gate. Mobile charge is neglected in the electrostatics and kept in the current.

**Q.** Then show me how the band responds to the drain.

**A.** Start with a film so thin that $\psi$ hardly varies with $x$. Its charge per area is $-C_t u$, where

$$C_t=qgt$$

is a capacitance per area, since $g$ is counted per eV. Let $v$ be the gate voltage measured from flat band at the source, as computed without the mobile charge. The gate carries the charge $C_{ox}(v-\psi)$ per area. As no field leaves through the back, gate and film charge cancel:

$$C_{ox}(v-\psi)=C_t(\psi-V).$$

Collecting the terms in $\psi$ gives

$$\psi=\frac{C_{ox}v+C_tV}{C_{ox}+C_t}.$$

The drain term is the point at issue. Where the quasi-Fermi potential rises by $dV$, the traps begin to empty, the film becomes more positive, and $\psi$ rises by a fraction $C_t/(C_{ox}+C_t)$ of $dV$. Subtracting $V$,

$$\psi-V=\frac{C_{ox}v+C_tV-(C_{ox}+C_t)V}{C_{ox}+C_t}
=\frac{C_{ox}(v-V)}{C_{ox}+C_t}=\frac{v-V}{n},
\qquad n=1+\frac{C_t}{C_{ox}} .$$

Gate and quasi-Fermi potential enter through their difference, and both are divided by the same $n$.

**Q.** So the electron density at the drain falls less than I assumed. But if the potential varies along the channel, there is also drift. Your current might acquire another factor.

**A.** Let us keep both parts. The conventional current density along $+y$, with the Einstein relation $D=\mu V_T$, is

$$J_y=-q\mu N\frac{d\psi}{dy}+q\mu V_T\frac{dN}{dy}.$$

From $N=N_Ce^{(\eta_N+\psi-V)/V_T}$ we get $V_T\,dN/dy=N(d\psi/dy-dV/dy)$. Inserting this, the terms in $d\psi/dy$ cancel:

$$J_y=-q\mu N\frac{dV}{dy}.$$

The minus sign says that the conventional current flows from drain to source. Counting it positive in that direction, and writing $Q$ for the magnitude of the mobile charge per area,

$$I=\mu WQ\frac{dV}{dy}.$$

This contains drift and diffusion together. In the thin film

$$Q(V)=qN_Ct\,e^{(\eta_N+\psi-V)/V_T}=Q(0)\,e^{-V/(nV_T)},
\qquad Q(0)=qN_Ct\,e^{\eta_N/V_T}e^{v/(nV_T)} .$$

In the steady state $I$ is the same at every $y$. Integrating from source to drain,

$$IL=\mu W\int_0^{V_D}Q(V)\,dV
=\mu WQ(0)\left[-nV_Te^{-V/(nV_T)}\right]_0^{V_D},$$

and therefore

$$I=\mu\frac{W}{L}\,nV_T\,Q(0)\left[1-e^{-V_D/(nV_T)}\right].$$

**Q.** Is this $n$ the one read from the gate swing, or a second quantity with the same name?

**A.** It is the same within this model. At fixed $V_D$ the gate voltage appears in $Q(0)$ alone, so $I\propto e^{v/(nV_T)}$. The gate voltage needed for a tenfold change of current is

$$S=nV_T\ln 10 .$$

For small $V_D$ the bracket is $V_D/(nV_T)$, the factor $n$ cancels, and $I=\mu(W/L)Q(0)V_D$, as it must for a uniform sheet. For large $V_D$ the current tends to $\mu(W/L)nV_TQ(0)$. At equal $Q(0)$ that plateau is $n$ times the value your picture would give.

**Q.** Where does the additional current come from? The traps carry none.

**A.** From the field they set up. The solution for $\psi$ gives

$$\frac{d\psi}{dV}=\frac{C_t}{C_{ox}+C_t}=\frac{n-1}{n}.$$

The drift part of the current is $\mu WQ\,d\psi/dy$, hence the share $(n-1)/n$ of the total. Diffusion supplies the remaining $1/n$. As $C_t\to0$, $n\to1$: the potential is flat, all the current is diffusion, and your formula returns. With $C_t\gg C_{ox}$ the current is mostly drift, although the transistor is still below threshold.

**Q.** You assumed a potential constant across the film. In a depleted film it must be curved. Doesn't each depth then have its own ideality factor?

**A.** It does, slightly. No current crosses the film, so $V$ does not depend on $x$. Poisson's equation $\varepsilon\,d^2\psi/dx^2=-\rho$ becomes

$$\frac{d^2u}{dx^2}=\frac{u}{\lambda^2},\qquad \lambda^2=\frac{\varepsilon}{qg}.$$

With zero slope at $x=t$ and $\tau=t/\lambda$,

$$u(x)=u_s\frac{\cosh[(t-x)/\lambda]}{\cosh\tau},$$

where $u_s$ is the value at the oxide. Integrating over the film, $\int_0^t u\,dx=u_s\lambda\tanh\tau$, so that the mean is

$$\bar u=u_s\frac{\tanh\tau}{\tau}.$$

The film charge is $-qgt\,\bar u=-C_t\bar u$. The potential at the oxide is $V+u_s$, and the gate balance reads

$$C_{ox}(v-V-u_s)=C_t\bar u .$$

Divide by $C_{ox}$ and put $u_s=\bar u\,\tau\coth\tau$:

$$v-V=\bar u\left(\tau\coth\tau+\frac{C_t}{C_{ox}}\right).$$

Thus $\bar u=(v-V)/n$ again, with

$$n=\frac{C_t}{C_{ox}}+\tau\coth\tau\simeq1+\frac{C_t}{C_{ox}}+\frac{\tau^2}{3}$$

for small $\tau$.

**Q.** But electrons respond to $e^{u/V_T}$, not to the mean of $u$.

**A.** Write $u=\bar u+\delta$, where the mean of $\delta$ over the film is zero. Then

$$Q=qN_Ct\,e^{(\eta_N+\bar u)/V_T}\,\overline{e^{\delta/V_T}},
\qquad
\overline{e^{\delta/V_T}}=1+\frac{\overline{\delta^2}}{2V_T^2}+\dots$$

The first-order term has dropped out. If the bending is small against $V_T$ wherever the channel holds an appreciable part of its charge, the last factor is close to one and varies little, and the law holds with the improved $n$. In a thicker or more strongly depleted film, electrons collect at the back, where $u$ is least negative. The formula for $n$ then comes out too low, and the slope changes slowly with gate voltage. With the parameters of the second half and the same sheet charge, a 100 nm film has a swing factor of 7.7 against 6.2 from the formula, rising by 3 % as the charge falls by three decades, while the drain law with the measured factor still holds within 0.002 of the plateau.

## Second half: when the law holds, and a worked device

The symbols carried over are these. The gate voltage from flat band is $v$, the quasi-Fermi potential is $V$, and $u=\psi-V$ measures $\eta=E_F-E_C$ from the level $\eta_N$ at which traps and donors balance. The mobile sheet charge is $Q$, the trap capacitance is $C_t=qgt$, and $\tau=t/\lambda$ with $\lambda^2=\varepsilon/(qg)$. For one gate, negligible mobile charge in the electrostatics and steady trap filling, the first half gave

$$I=\mu\frac WL nV_TQ(0)\left[1-e^{-V_D/(nV_T)}\right],\qquad n=\frac{C_t}{C_{ox}}+\tau\coth\tau .$$

**Q.** The equality of the two factors could be an accident of a linear trap charge. Is there a reason behind it?

**A.** There is a symmetry. Each charge in the film depends on $\psi-V$. If $\psi$, $V$ and $v$ are all raised by the same amount, the charge balance is unchanged. The gate is the one outside reference, so the mobile charge must be a function of $v-V$, whatever the energy distribution of the traps, and the same function at every $y$ if the film is uniform along the channel, as assumed here. For constant mobility define

$$G(s)=\mu\frac WL\int_{s_0}^{s}Q(s')\,ds',$$

with $s_0$ so deep in the off state that $Q$ is negligible there. Substituting $s'=v-V$ in the current integral gives

$$I=\mu\frac WL\int_0^{V_D}Q(v-V)\,dV=G(v)-G(v-V_D).$$

The plateau current is $I_{sat}(v)=G(v)$. Hence

$$\frac{I(v,V_D)}{I_{sat}(v)}=1-\frac{I_{sat}(v-V_D)}{I_{sat}(v)} .$$

At drain voltage $V_D$ the current falls short of its plateau by the plateau current that the transistor would carry with its gate lowered by $V_D$. If $I_{sat}$ is exponential with factor $n$ over that interval, the right side is $1-e^{-V_D/(nV_T)}$. Uniform traps supply the exponential; the symmetry supplies the equality.

**Q.** Mobility in a disordered film can rise with carrier density. Does that break the equality?

**A.** Not if the mobility depends on the local density. Then $\mu Q$ is still a function of $v-V$, and the same substitution works. For $\mu\propto Q^{\gamma}$ the integrand varies as $e^{(1+\gamma)(v-V)/(nV_T)}$. Swing and saturation are both governed by $n/(1+\gamma)$. The measured ideality factor then belongs in the drain law, but it no longer gives the trap density directly.

**Q.** Can I examine the equality without fitting exponentials?

**A.** Compare two conductances. Differentiating $I=G(v)-G(v-V_D)$,

$$g_m=\frac{\partial I}{\partial v}=G'(v)-G'(v-V_D),\qquad
g_d=\frac{\partial I}{\partial V_D}=G'(v-V_D).$$

At $V_D=0$ the second is $G'(v)$. In saturation $G'(v-V_D)$ is negligible and the first is also $G'(v)$. So the transconductance in saturation equals the drain conductance at zero drain voltage, at the same $v$. This needs a film uniform along the channel. For the thin film of the example below split into halves with trap densities $g$ and $2g$, and donors chosen to give both the same electron density at $V_D=0$, the ratio is 1.18 or 0.90, depending on which half lies at the source.



With uniform traps in steady filling, a single gate and a film uniform along the channel, the same factor $n$ governs the gate swing and the saturation with drain voltage. It remains to see what happens when the traps are too slow to follow the drain or a second electrode is present, and to test the law on a definite device.
